# Removing secular terms from the hyperpolarizability: static hydrogen worked out: verification in Python

```python
"""Second hyperpolarizability gamma without secular terms, and its hydrogen value.

Result under test, with p = alpha F + gamma F^3/6 and V = -mu F:
  gamma = sum over the 24 orders (a,b,c,d) of (-w1-w2-w3, w1, w2, w3) of
          <0|mu R(-a) mu R(c+d) mu R(d) mu|0>
          - <0|mu R(-a) mu|0> <0|mu R(-b) R(c) mu|0>,
  R(w) = Q / (H0 - E0 - hbar w),  Q = 1 - |0><0|,  <0|mu|0> = 0.
Static hydrogen (fixed nucleus, non-relativistic): gamma = 10665/8 atomic units.
The calculations use hbar = 1; hydrogen is treated in atomic units.
"""
from itertools import permutations
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import cumulative_trapezoid
from scipy.special import eval_genlaguerre, gammaln


def regular_parts(energy, dipole, w1, w2, w3):
    """Connected chains and subtraction; gamma is their difference."""
    gap = energy[1:] - energy[0]
    d, inner = dipole[0, 1:], dipole[1:, 1:]
    connected = subtraction = 0.0
    for a, b, c, e in permutations((-(w1 + w2 + w3), w1, w2, w3)):
        left, right = d / (gap + a), d / (gap - e)
        connected += ((left @ inner) / (gap - c - e)) @ (inner @ right)
        subtraction += (left @ d) * np.sum(d * d / ((gap + b) * (gap - c)))
    return connected, subtraction


def ground_chains(energy, dipole, w1, w2, w3):
    """Naive chains whose middle state is the ground state itself."""
    gap, d = energy[1:] - energy[0], dipole[0, 1:]
    return np.array([-np.sum(d * d / (gap + a)) * np.sum(d * d / (gap - e)) / (c + e)
                     for a, b, c, e in permutations((-(w1 + w2 + w3), w1, w2, w3))])


def even_series(fields, values):
    """Coefficients of 1, F^2, F^4, ... through the given values."""
    fields = np.asarray(fields)
    scale = fields.max()
    matrix = np.vander((fields / scale) ** 2, increasing=True)
    return np.linalg.solve(matrix, values) / scale ** (2 * np.arange(len(fields)))


# ---------- five-level model: secular growth of the naive amplitudes ----------
levels = np.array([0.0, 1.03, 1.39, 1.83, 2.41])
rng = np.random.default_rng(3)
upper = np.triu(rng.uniform(0.3, 1.0, (5, 5)))
model_dipole = upper + np.triu(upper, 1).T
model_dipole[0, 0] = 0.0
base = 0.02
omega = 9 * base
gaps = levels[1:]
strength = model_dipole[0, 1:] ** 2
alpha_model = np.sum(2 * gaps * strength / (gaps ** 2 - omega ** 2))

time = np.linspace(0.0, 1000.0, 100001)
rotation = np.exp(1j * levels[:, None] * time)
amplitude = np.zeros((5, time.size), complex)
amplitude[0] = 1.0
ground_amplitude = [amplitude[0]]
for order in range(4):
    rate = 1j * np.cos(omega * time) * rotation * (model_dipole @ (rotation.conj() * amplitude))
    amplitude = cumulative_trapezoid(rate, time, axis=1, initial=0)
    ground_amplitude.append(amplitude[0])
scaled_time = time / time[-1]
slope_imag = np.polyfit(scaled_time, ground_amplitude[2].imag, 1)[0] / time[-1]
slope_real = np.polyfit(scaled_time, ground_amplitude[2].real, 1)[0] / time[-1]
square_coeff = np.polyfit(scaled_time, ground_amplitude[4].real, 2)[0] / time[-1] ** 2
# fits over a finite time leave a small remainder from the oscillating terms
assert abs(slope_imag / (alpha_model / 4) - 1) < 2e-3
assert abs(slope_real) < 2e-3 * slope_imag
assert abs(square_coeff / (-(alpha_model / 4) ** 2 / 2) - 1) < 2e-2


# ---------- five-level model: non-perturbative Floquet response ----------
def floquet_dipole(field, driven, measured, cutoff=30):
    """Fourier components of the dipole in the state grown from the ground state.

    The field is the sum of field*cos(j*base*t) over the harmonics j in driven.
    """
    count = 2 * cutoff + 1
    shift = np.diag(np.arange(-cutoff, cutoff + 1) * base)
    coupling = sum(np.eye(count, k=j) + np.eye(count, k=-j) for j in driven)
    matrix = (np.kron(np.eye(count), np.diag(levels)) - np.kron(shift, np.eye(5))
              - field / 2 * np.kron(coupling, model_dipole))
    vectors = np.linalg.eigh(matrix)[1]
    chosen = np.argmax(np.abs(vectors[5 * cutoff]))
    parts = vectors[:, chosen].reshape(count, 5)
    return [np.sum(parts[:count - n] * (parts[n:] @ model_dipole)) for n in measured]


fields = [0.005, 0.010, 0.015, 0.020]
one_colour = np.array([floquet_dipole(f, (9,), (9, 27)) for f in fields])
three_colour = np.array([floquet_dipole(f, (1, 3, 9), (13,)) for f in fields])
kerr_series = even_series(fields, one_colour[:, 0] / fields)
triple_series = even_series(fields, one_colour[:, 1] / fields)
mixing_series = even_series(fields, three_colour[:, 0] / fields)
assert abs(2 * kerr_series[0] / alpha_model - 1) < 1e-6
cases = [("w,w,-w", (omega, omega, -omega), 16 * kerr_series[1]),
         ("w,w,w", (omega, omega, omega), 48 * triple_series[1]),
         ("w/9,w/3,w", (base, 3 * base, 9 * base), 8 * mixing_series[1])]
model_results = []
for name, frequencies, floquet_gamma in cases:
    connected, subtraction = regular_parts(levels, model_dipole, *frequencies)
    assert abs((connected - subtraction) / floquet_gamma - 1) < 1e-4
    assert abs(subtraction / floquet_gamma) > 1e-2  # the test can see the subtraction
    model_results.append((name, connected - subtraction, floquet_gamma))

# ---------- hydrogen: exact first- and second-order functions ----------
r, c = sp.symbols("r c", positive=True)  # c is the cosine of the polar angle


def mean(f):
    """Ground-state expectation value of a polynomial f(r, c)."""
    angular = sp.integrate(sp.expand(f), (c, -1, 1))
    return sp.integrate(sp.expand(2 * r ** 2 * angular) * sp.exp(-2 * r), (r, 0, sp.oo))


def shifted_hamiltonian(f):
    """exp(r) (H0 - E0) f exp(-r), from the Laplacian in spherical coordinates."""
    psi = f * sp.exp(-r)
    laplacian = (sp.diff(r ** 2 * sp.diff(psi, r), r)
                 + sp.diff((1 - c ** 2) * sp.diff(psi, c), c)) / r ** 2
    return sp.expand(sp.simplify((-laplacian / 2 - psi / r + psi / 2) * sp.exp(r)))


Q = sp.Rational
first = (r + r ** 2 / 2) * c
s_part = -Q(81, 16) + Q(3, 4) * r ** 2 + r ** 3 / 4 + r ** 4 / 24
d_part = (Q(5, 8) * r ** 2 + Q(5, 12) * r ** 3 + r ** 4 / 12) * (3 * c ** 2 - 1) / 2
a_value = mean(r * c * first)
s_value = mean(first ** 2)
x_s, x_d = mean(first * r * c * s_part), mean(first * r * c * d_part)
x_value = x_s + x_d
assert sp.simplify(shifted_hamiltonian(first) - r * c) == 0
assert sp.simplify(shifted_hamiltonian(s_part + d_part) - (r * c * first - a_value)) == 0
assert mean(s_part + d_part) == 0
gamma_exact = 24 * (x_value - a_value * s_value)
assert gamma_exact == Q(10665, 8)
gamma_au = float(gamma_exact)

# ---------- hydrogen: independent calculation in a Laguerre basis ----------
radial_size, l_max = 12, 4
nodes, weights = np.polynomial.laguerre.laggauss(40)
radius, weights = nodes / 2, weights / 2


def radial_functions(l):
    """Reduced radial functions and derivatives, with exp(-r) taken out."""
    values, slopes = [], []
    for n in range(radial_size):
        norm = np.exp(0.5 * ((2 * l + 3) * np.log(2) + gammaln(n + 1) - gammaln(n + 2 * l + 3)))
        poly = eval_genlaguerre(n, 2 * l + 2, 2 * radius)
        dpoly = -2 * eval_genlaguerre(n - 1, 2 * l + 3, 2 * radius) if n else 0 * radius
        value = norm * radius ** (l + 1) * poly
        values.append(value)
        slopes.append(norm * ((l + 1) * radius ** l * poly + radius ** (l + 1) * dpoly) - value)
    return np.array(values), np.array(slopes)


dimension = radial_size * (l_max + 1)
h_zero, z_matrix = np.zeros((dimension, dimension)), np.zeros((dimension, dimension))
radial = [radial_functions(l) for l in range(l_max + 1)]
for l, (u, du) in enumerate(radial):
    here = slice(l * radial_size, (l + 1) * radial_size)
    assert np.allclose((u * weights) @ u.T, np.eye(radial_size), atol=1e-9)
    potential = l * (l + 1) / (2 * radius ** 2) - 1 / radius
    h_zero[here, here] = 0.5 * (du * weights) @ du.T + (u * weights * potential) @ u.T
    if l < l_max:
        after = slice((l + 1) * radial_size, (l + 2) * radial_size)
        angular = (l + 1) / np.sqrt((2 * l + 1) * (2 * l + 3))
        z_matrix[here, after] = angular * (u * weights * radius) @ radial[l + 1][0].T
        z_matrix[after, here] = z_matrix[here, after].T
h_energy, h_vectors = np.linalg.eigh(h_zero)
h_dipole = h_vectors.T @ z_matrix @ h_vectors
assert abs(h_energy[0] + 0.5) < 1e-10

connected_h, subtraction_h = regular_parts(h_energy, h_dipole, 0.0, 0.0, 0.0)
gamma_states = connected_h - subtraction_h
assert abs(gamma_states / gamma_au - 1) < 1e-7

static_fields = [0.003, 0.006, 0.009, 0.012]
shifts = []
for f in static_fields:
    energies, vectors = np.linalg.eigh(h_zero + f * z_matrix)
    shifts.append(energies[np.argmax(np.abs(h_vectors[:, 0] @ vectors))] - h_energy[0])
energy_series = even_series(static_fields, np.array(shifts) / np.array(static_fields) ** 2)
alpha_field, gamma_field = -2 * energy_series[0], -24 * energy_series[1]
assert abs(alpha_field / float(2 * a_value) - 1) < 1e-6
assert abs(gamma_field / gamma_au - 1) < 1e-4  # rounding and the truncated field series

# ---------- hydrogen: divergent ground-state chains with a finite sum ----------
w_h = 0.05
subtraction_limit = regular_parts(h_energy, h_dipole, w_h, -w_h, w_h)[1]
chain_table = []
for detuning in (1e-3, 1e-6):
    triple = (w_h, -w_h + detuning, w_h)
    chains = ground_chains(h_energy, h_dipole, *triple)
    subtraction = regular_parts(h_energy, h_dipole, *triple)[1]
    assert abs(chains.sum() / -subtraction - 1) < 1e-5
    chain_table.append((detuning, np.abs(chains).max(), chains.sum()))
assert chain_table[1][1] > 900 * chain_table[0][1]
assert abs(chain_table[1][2] / -subtraction_limit - 1) < 1e-4

# ---------- SI values ----------
hartree = const.physical_constants["Hartree energy"][0]
bohr = const.physical_constants["Bohr radius"][0]
unit_alpha = (const.e * bohr) ** 2 / hartree
unit_gamma = (const.e * bohr) ** 4 / hartree ** 3
alpha_si, gamma_si = float(2 * a_value) * unit_alpha, gamma_au * unit_gamma
field_si = 1e9
linear_dipole, cubic_dipole = alpha_si * field_si, gamma_si * field_si ** 3 / 6

print("FIVE-LEVEL MODEL (dimensionless, hbar = 1)")
print("excitation energies:", gaps)
print(f"driving frequency w = {omega:.2f}")
print(f"alpha(w) = {alpha_model:.5f}")
print(f"growth rate of Im c0(2), integrated = {slope_imag:.5f}")
print(f"growth rate alpha(w)/4, formula     = {alpha_model / 4:.5f}")
print(f"t^2 coefficient of Re c0(4), integrated = {square_coeff:.5f}")
print(f"t^2 coefficient -(alpha(w)/4)^2/2       = {-(alpha_model / 4) ** 2 / 2:.5f}")
for name, formula, floquet_gamma in model_results:
    print(f"gamma({name}): formula {formula:.4f}, Floquet {floquet_gamma:.4f}")
print("HYDROGEN, EXACT (atomic units)")
print("a = <0|z R z|0> =", a_value)
print("alpha = 2a =", 2 * a_value)
print("S = <0|z R R z|0> =", s_value)
print("X, s part =", x_s, "; d part =", x_d, "; total =", x_value)
print("fourth-order energy coefficient =", -gamma_exact / 24)
print(f"connected part 24 X     = {float(24 * x_value):.3f}")
print(f"subtracted part 24 a S  = {float(24 * a_value * s_value):.3f}")
print("gamma =", gamma_exact, f"= {gamma_au:.3f}")
print("HYDROGEN, NUMERICAL CHECKS (atomic units)")
print(f"basis functions: {dimension}, largest l: {l_max}")
print(f"gamma, sum over basis states = {gamma_states:.6f}")
print(f"gamma, finite-field energies = {gamma_field:.3f}")
print(f"alpha, finite-field energies = {alpha_field:.6f}")
print(f"chains through |0> for frequencies w, -w+d, w with w = {w_h}")
for detuning, largest, total in chain_table:
    print(f"d = {detuning:.0e}: largest chain {largest:.4e}, sum of 24 {total:.4f}")
print(f"minus the regular subtraction at d = 0: {-subtraction_limit:.4f}")
print("HYDROGEN, SI")
print(f"atomic unit of gamma = {unit_gamma:.5e} C^4 m^4 J^-3")
print(f"alpha = {alpha_si:.5e} C^2 m^2 J^-1")
print(f"gamma = {gamma_si:.5e} C^4 m^4 J^-3")
print(f"static field = {field_si:.1e} V/m")
print(f"linear dipole alpha F    = {linear_dipole:.4e} C m")
print(f"cubic dipole gamma F^3/6 = {cubic_dipole:.4e} C m")
print(f"cubic/linear ratio = {cubic_dipole / linear_dipole:.4e}")
print("all assertions hold")
```

Running it gives:

```
FIVE-LEVEL MODEL (dimensionless, hbar = 1)
excitation energies: [1.03 1.39 1.83 2.41]
driving frequency w = 0.18
alpha(w) = 2.18322
growth rate of Im c0(2), integrated = 0.54578
growth rate alpha(w)/4, formula     = 0.54581
t^2 coefficient of Re c0(4), integrated = -0.14896
t^2 coefficient -(alpha(w)/4)^2/2       = -0.14895
gamma(w,w,-w): formula 49.1673, Floquet 49.1673
gamma(w,w,w): formula 60.6687, Floquet 60.6687
gamma(w/9,w/3,w): formula 48.1131, Floquet 48.1132
HYDROGEN, EXACT (atomic units)
a = <0|z R z|0> = 9/4
alpha = 2a = 9/2
S = <0|z R R z|0> = 43/8
X, s part = 2431/64 ; d part = 949/32 ; total = 4329/64
fourth-order energy coefficient = -3555/64
connected part 24 X     = 1623.375
subtracted part 24 a S  = 290.250
gamma = 10665/8 = 1333.125
HYDROGEN, NUMERICAL CHECKS (atomic units)
basis functions: 60, largest l: 4
gamma, sum over basis states = 1333.125000
gamma, finite-field energies = 1333.128
alpha, finite-field energies = 4.500000
chains through |0> for frequencies w, -w+d, w with w = 0.05
d = 1e-03: largest chain 6.5552e+03, sum of 24 -305.6358
d = 1e-06: largest chain 6.5372e+06, sum of 24 -305.6325
minus the regular subtraction at d = 0: -305.6325
HYDROGEN, SI
atomic unit of gamma = 6.23538e-65 C^4 m^4 J^-3
alpha = 7.41950e-41 C^2 m^2 J^-1
gamma = 8.31254e-62 C^4 m^4 J^-3
static field = 1.0e+09 V/m
linear dipole alpha F    = 7.4195e-32 C m
cubic dipole gamma F^3/6 = 1.3854e-35 C m
cubic/linear ratio = 1.8673e-04
all assertions hold
```
